Choosing run length and sampling time for a four-state oxide defect

**What scaling fixes**

A defect that hops between a few states at constant rates has no clock other than those rates. If every rate is multiplied by c, each history is replayed c times faster. Occupancies, being pure numbers, cannot change, so they depend on ratios of rates only. Relaxation times must scale as 1/c. The statistical error of an occupancy averaged over a simulated duration T can depend on T only through T/τ, where τ is a relaxation time. The setting to choose is therefore T/τ, not a number of seconds. A number of events is also unchanged by this scaling, but it is a poor setting for another reason, shown below.

The setting belongs to the kinetic Monte Carlo stage that can follow an electronic-structure calculation of a defect. That calculation supplies levels, relaxation energies and barriers; the kinetic stage turns them into charge trapping under bias. Two durations must be set: the length T of a trajectory used for occupancies, and the sampling time t of an ensemble used for relaxation times. For four states both can be judged against a 4 × 4 matrix.

**States and energies**

The defect is neutral in states 1 and 1', and singly positive in 2 and 2'. States 1' and 2' are metastable. The allowed steps form the ring 1–2'–2–1'–1. The steps 1–2' and 1'–2 exchange a hole with the transistor channel; the other two only rearrange atoms.

Capturing a hole means giving an electron to the channel, at its Fermi level E_F. Let a be the electron level of the pair 1/2' minus E_F, and a' the same for the pair 1'/2. Capture then changes the energy by −a or −a'. With 1' higher than 1 by e₁, and 2' higher than 2 by e₂, the two routes from 1 to 2 must give the same energy:

−a − e₂ = e₁ − a', hence a' = a + e₁ + e₂.

The second level is thus not a free input. Independently rounded values that violate this relation would drive a permanent circulation around the ring, even in equilibrium.

The example is a p-channel transistor at 398.15 K (125 °C, kT = 0.03431 eV) under negative gate bias, with 1 nm SiO₂ beneath 4 nm HfO₂. The SiO₂ field is F = 5 MV/cm and the defect lies x = 0.6 nm from the channel. The bias raises the level by qFx = 0.30 eV from an assumed −0.37 eV at the interface, so a = −0.07 eV. With e₁ = 0.10 eV and e₂ = 0.12 eV, a' = 0.15 eV.

**From energies to rates**

For a charge-transfer step, let u be the atomic coordinate, scaled to 0 and 1 at the two minima. Assume equal curvatures, with relaxation energy E_R and energy change ΔG:

V_initial = E_R u²
V_final = E_R (u − 1)² + ΔG.

Setting them equal cancels E_R u² and leaves 2E_R u = E_R + ΔG. Inserting this u into V_initial gives the barrier

B = (E_R + ΔG)²/(4E_R).

This is the classical barrier for |ΔG| < E_R. The reverse barrier has −ΔG in place of ΔG, and

[(E_R + ΔG)² − (E_R − ΔG)²]/(4E_R) = ΔG.

With a common prefactor, forward and backward rates therefore have the ratio exp(−ΔG/kT).

The prefactor is p v σ θ. Gauss's law, neglecting depletion charge, gives a hole sheet density ε₀ε_ox F/q = 1.08 × 10¹³ cm⁻² for ε_ox = 3.9. Spread over 1 nm, this is p = 1.08 × 10²⁰ cm⁻³. The speed is v = 10⁷ cm/s and the cross-section σ = 10⁻¹⁵ cm². The tunnelling factor for a rectangular barrier is

θ = exp(−2κx), κ = √(2mφ)/ħ.

A barrier φ = 4.5 eV and a mass of 0.4 electron masses give θ = 2.62 × 10⁻⁴, and a prefactor of 2.82 × 10⁸ s⁻¹. All holes are taken to be at E_F.

For 1→2', E_R = 1.8 eV and ΔG = +0.07 eV, so B = 1.87²/7.2 = 0.486 eV. For 2→1', E_R = 2.0 eV and ΔG = +0.15 eV, so B = 2.15²/8 = 0.578 eV. The atomic steps have rates 10¹³ s⁻¹ × exp(−B/kT), with B = 0.75 eV for 2'→2 and 0.78 eV for 1'→1; the reverse barriers are higher by e₂ and e₁. The rates in s⁻¹ are:

1→2': 200.7; 2'→1: 1544
2'→2: 3210; 2→2': 97.2
2→1': 13.7; 1'→2: 1084
1'→1: 1339; 1→1': 72.6

**What the matrix predicts**

Let K_ij be the rate from j to i, and k_j the total exit rate of j. With K_jj = −k_j the probabilities obey

dp/dt = Kp.

Each column sums to zero, so total probability is conserved. A stationary distribution satisfies Kπ = 0: it is the null vector of K, normalized to unit sum.

Take energies relative to state 1: 0 for 1, −a for 2', −a − e₂ for 2, and e₁ for 1'. The rate ratios derived above mean that Boltzmann weights satisfy

K_ij π_j = K_ji π_i,

so every link is balanced separately and Kπ = 0. The weights of 1, 2', 2 and 1' are exp(0) = 1, exp(−0.07/kT) = 0.130, exp(0.05/kT) = 4.294 and exp(−0.10/kT) = 0.054. Their sum is 5.478, hence π₁ = 1/5.478 = 0.1825.

The same balance makes the relaxation times real. Define

S_ij = K_ij √(π_j/π_i).

This is a similarity transformation of K, so the eigenvalues are the same. Balance gives S_ij = S_ji, and a real symmetric matrix has real eigenvalues. Their sign follows from y_i = x_i/√π_i and W_ij = K_ij π_j. Since W is symmetric and its rows sum to zero,

xᵀSx = Σ_ij y_i W_ij y_j = −½ Σ_(i≠j) W_ij (y_i − y_j)² ≤ 0.

On a connected ring it vanishes only when all y_i are equal. Thus one eigenvalue is zero, the null vector is unique, and the other three eigenvalues λ_k are negative. They define τ_k = −1/λ_k. Numerical diagonalization gives 4.887, 0.405 and 0.205 ms.

**What the Gillespie method does**

In state j, the probability s of having stayed for a time t obeys ds/dt = −k_j s, with s(0) = 1. Hence s = exp(−k_j t). Setting s equal to a random number U, uniform between 0 and 1, gives the dwell time

t = −ln U/k_j.

The next state i is chosen with probability K_ij/k_j. In a short interval dt, the chance of a jump to i is k_j dt × K_ij/k_j = K_ij dt. Adding the gains of i from all other states and subtracting its loss k_i p_i dt recovers the master equation. No time step has been introduced, so there is no time-step error.

Occupancy is the fraction of time spent in a state, not the fraction of visits. During a long T, state j is left about π_j k_j T times. State 2' has k = 1544 + 3210 = 4754 s⁻¹ and π = 0.0237, so it is left 113 times per second. The four states together give 274 events per second. State 2' thus receives 41% of the visits but holds 2.4% of the time.

The event count is a poor setting because frequent visits to short-lived states can dominate it. Lower the barrier between 2 and 2' by kT ln 100 = 0.16 eV, holding all energies of the minima fixed. Both rates of that pair rise a hundredfold and π does not change. The flow in each direction was 0.0237 × 3210 = 76 s⁻¹, so the event rate becomes about 274 + 2 × 99 × 76 ≈ 15 000 s⁻¹. Most events are then hops between two positive states, which leave the charge unchanged. The slowest relaxation time falls only from 4.89 to 3.55 ms, so the number of events per slow relaxation time rises from 1.3 to 54.

**Setting the trajectory length**

Let A_i be the measured time fraction in state i, and P_ii(t) the probability of being in i a time t after having been there. For a stationary trajectory, the correlation of the occupation is

C_i(t) = π_i [P_ii(t) − π_i].

The variance of A_i is the double time integral of C_i divided by T². Pairs of times separated by t occupy a length T − t, and each separation occurs in two orders:

Var A_i = (2/T²) ∫₀ᵀ (T − t) C_i(t) dt.

Expand P_ii in the orthonormal eigenvectors of S. The zero mode has components √π_i and contributes π_i. The others contribute

P_ii(t) − π_i = Σ_k w_k exp(−t/τ_k), w_k ≥ 0, Σ_k w_k = 1 − π_i,

where w_k is the squared i-th component of eigenvector k, and the sum rule is P_ii(0) = 1. For T much longer than the slowest time τ₁,

Var A_i ≈ (2π_i/T) Σ_k w_k τ_k.

Replacing every τ_k by τ₁, and T − t by T, can only increase the result. Hence

Var A_i ≤ 2π_i(1 − π_i) τ₁/T.

For a target standard error δ, it is sufficient to take

**T = 2π_i(1 − π_i) τ₁/δ².**

For state 1 and δ = 0.01 this is 2 × 0.1825 × 0.8175 × 4.887 ms/10⁻⁴ = 14.6 s, or about 3000 slow relaxation times and 4000 events. If the occupancy is unknown, π(1 − π) ≤ 1/4 gives T = τ₁/(2δ²). The bound assumes a stationary start. Starting in state i instead shifts the mean of A_i by at most (1 − π_i)τ₁/T, since the integral of P_ii − π_i is at most (1 − π_i)τ₁. For state 1 at T = 3000τ₁ this is below 0.0003.

A rare state needs a relative target. Putting δ = rπ_i into the rule gives T = 2(1 − π_i)τ₁/(π_i r²), which grows as the state becomes rarer. This can be much more than is needed if its fluctuations decay through fast modes.

A trajectory of 800 000 events covered 2924 s. Its standard errors come from the scatter of 200 blocks of equal duration:

State 1: null vector 0.1825, simulation 0.1817 ± 0.0007
State 2': null vector 0.02373, simulation 0.02381 ± 0.00006
State 2: null vector 0.7839, simulation 0.7846 ± 0.0008
State 1': null vector 0.00990, simulation 0.00988 ± 0.00005

The differences are at most about 1.3 standard errors. For state 1 the bound gives √(2 × 0.1492 × 0.004887/2924) = 0.0007, the size observed. For 2' it gives 0.0003, over four times the observed error. Solving the variance formula for the weighted mean time Σw_kτ_k/(1 − π_i) with the observed error gives about 0.2 ms, far below τ₁. Most of the fluctuation of 2' therefore decays through the fast modes: the slow mode holds 0.3% of Σw_k and about 7% of the variance of the time average.

**Setting the sampling time**

To find relaxation times without assuming K in the analysis, start N trajectories in each state and count the final states after a time t. The fractions form an estimate of the propagator exp(Kt), with one column per starting state. Its eigenvalues are μ_k = exp(−t/τ_k), so

τ_k = −t/ln μ_k.

A small error δμ changes ln μ by δμ/μ. Since |ln μ| = t/τ, the relative error of τ has magnitude

|δτ|/τ = |δμ| e^z/z, z = t/τ.

For fixed δμ, the derivative of e^z/z vanishes at z = 1. Earlier sampling sees too little decay; later sampling sees too little signal.

In fact δμ also depends on t. A symmetric two-state system shows how much this matters. Each starting state has switched with probability (1 − μ)/2, and μ is estimated as one minus the sum of the two switched fractions. Each fraction has variance (1 − μ)(1 + μ)/(4N), so

Var μ = (1 − μ²)/(2N)
(δτ/τ)² = (e^(2z) − 1)/(2Nz²).

Setting the derivative to zero gives z = 1 − e^(−2z), whose positive solution is z ≈ 0.80. The error at z = 1 is only 2% above this minimum. In this model t = τ is therefore a good setting, and a rough first estimate of τ is enough to choose it.

The best sampling time for one mode can be useless for another. At t = 4.89 ms the fastest mode has decayed to exp(−4.887/0.205), about 4 × 10⁻¹¹, far below counting noise. A compromise is possible here: with N = 100 000 per starting state, one ensemble sampled at 0.4 ms would give all three times to about 1% or better, but with about twice the error for the slow mode that sampling at τ₁ gives. To keep the error of each mode close to its minimum, three ensembles of this size were used, each sampled at one τ_k. Errors come from the scatter of 20 equal groups:

Slow: matrix 4.887 ms, simulation 4.90 ± 0.03 ms
Middle: matrix 0.405 ms, simulation 0.404 ± 0.003 ms
Fast: matrix 0.2046 ms, simulation 0.2047 ± 0.0009 ms

**Capture and emission times are different quantities**

The mean time τ_c from 1 to the first arrival in 2 is the capture time. Let m stand for either metastable state. After leaving 1 for m, the defect waits 1/k_m on average and may return:

τ_c = 1/k₁ + Σ_m (K_m1/k₁)[1/k_m + (K_1m/k_m) τ_c].

Multiply by k₁ = Σ_m K_m1 and collect τ_c. Since m leads only to 1 or 2, 1 − K_1m/k_m = K_2m/k_m, and

τ_c = [1 + Σ_m K_m1/k_m]/[Σ_m K_m1 K_2m/k_m].

With k = 4754 s⁻¹ for 2' and 2423 s⁻¹ for 1', the numerator is 1 + 0.042 + 0.030 = 1.072. The denominator is 135.5 + 32.5 = 168.0 s⁻¹, so τ_c = 6.38 ms. Exchanging 1 and 2 gives the emission time τ_e = 26.2 ms. The long trajectory gives 6.35 ± 0.02 ms and 26.22 ± 0.09 ms.

A two-state defect would relax at the sum of its rates, 1/τ_c + 1/τ_e, hence in 5.13 ms. This is 5% longer than the slow eigenvalue time. When all exits from 1' and 2' are made 100 times faster, with entries held fixed, the discrepancy falls to 0.05%. It thus comes from the finite life of the metastable states. If they live long, use the eigenvalue for relaxation and first-passage times for passages between the stable states 1 and 2. These are not the waiting times for a change of charge, which already occurs on arrival in 2' from 1. Starting from 1, the first arrival in either positive state takes 4.42 ms on average, against 6.38 ms for the first arrival in 2.

**The real device and the limits of the model**

The material parameters are rough typical values. The small e₁ and e₂ were chosen to make all four states visible, and the times are not those of an identified defect. In real oxides, capture and emission times are spread over many decades. The field is 0.42 of a rough SiO₂ breakdown field of 12 MV/cm. The positive states hold 0.0237 + 0.7839 = 0.808 of the time. For a 100 nm × 50 nm gate of area A, treating the charge as a uniform sheet gives a threshold step qd/(ε₀ε_ox A). Here d = 0.4 + 4 × 3.9/20 = 1.18 nm is the SiO₂-equivalent distance to the gate, with permittivity 20 for HfO₂. The step is 1.1 mV and its mean 0.88 mV in magnitude. Uneven current flow in a real channel makes the step vary between defects.

Four simplifications mainly affect speed. Each was sized as a factor on the charge-transfer rates, for the pairs 1–2' and 1'–2 in turn:

- Averaging over the Fermi-filled energies of one two-dimensional hole subband, of mass 0.6 electron masses, gives 1.6 and 1.5.
- Replacing the classical line shape by the thermal multiphonon one for a single 50 meV mode gives 1.8 and 1.9.
- Letting the field tilt the tunnelling barrier gives 1.15 for both.
- Making the charged parabola 10% softer, with ΔG fixed, gives 1.9 and 2.2.

If the factors are treated as independent and multiplied, the slow time falls from 4.9 to 2.3 ms. This is only an estimate, since several of them alter the same line shape. Each factor acts equally on capture and emission, so the null vector stays the same. Softening would also change the vibrational entropy: for one classical mode it multiplies the charged weight by 1/√0.9 = 1.05, which is left out here.

Exchange with the gate is different, because the gate has another Fermi level. The voltage across the dielectrics is 0.89 V; an assumed 0.6 V for surface potential and work function puts the gate level 1.49 eV above that of the channel. Gate rates were added with the same barrier formula, but with ΔG measured from the gate level, the same v and σ, a metal carrier density of 3 × 10²⁰ cm⁻³, and tunnelling through the remaining SiO₂ and through HfO₂ (barrier 2 eV, mass 0.2 electron masses). For 4 nm HfO₂ the charged occupancy changes by less than 0.0001. For 2 nm at the same SiO₂ field it falls from 0.81 to 0.06, as the gate neutralizes the defect. These values place all gate electrons at the gate Fermi level. The neutralizing barriers are small, so filled metal states below that level also contribute: integrating over them, with 3 × 10²⁰ cm⁻³ per kT, raises the change at 4 nm to 0.0002 and lowers the occupancy at 2 nm to 0.01. The single-level values also depend strongly on the assumed HfO₂ parameters: with a barrier of 1.5 eV and a mass of 0.1 electron masses, the occupancy falls to 0.37 even for 4 nm. Gate exchange can therefore be neglected only after checking it for the actual stack. The null vector still gives the stationary state, but it is no longer a Boltzmann distribution, and the proof of real eigenvalues and the variance bound no longer apply.

Input energies limit the result sooner than sampling does. A 0.1 eV error in both trap levels, with e₁ and e₂ fixed, changes the charged-to-neutral ratio by exp(0.1/0.0343) ≈ 18. The charged occupancy could then lie anywhere from 0.19 to 0.99. For a defect like this one, with its level near E_F, δ = 0.01 is ample for predicting the charged occupancy, while a rarely occupied state still needs a relative target; longer runs are worthwhile for validating the algorithm against the matrix.
